# Axial level-crossing fields of the V2 silicon vacancy in 4H-SiC: test program

```python
# Result under test: the spin-3/2 ground state of the V2 silicon vacancy in 4H-SiC,
#   H/h = D (Sz^2 - 5/4) + b Sz,   b = g muB B / h,   B along the c axis,
# has level crossings at nonzero field only for |b| = |D| and |b| = 2|D|.
# D: zero-field parameter (MHz), b: Zeeman frequency (MHz), B: field (mT),
# b_perp: transverse Zeeman frequency (MHz), strain: coefficient of Sx^2 - Sy^2 (MHz),
# A: isotropic hyperfine coupling to one 29Si nucleus (MHz).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

two_D = 70.0
D = two_D / 2
g = 2.0
muB = const.physical_constants["Bohr magneton"][0]
MHz_per_mT = g * muB * 1e-3 / const.h / 1e6

# Spin matrices from the ladder operator, m = 3/2, 1/2, -1/2, -3/2
m_values = np.array([1.5, 0.5, -0.5, -1.5])
Sz = np.diag(m_values)
S_plus = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
Sx = (S_plus + S_plus.T) / 2
Sy = (S_plus - S_plus.T) / 2j
Sx2_minus_Sy2 = (Sx @ Sx - Sy @ Sy).real


def hamiltonian(b, b_perp=0.0, strain=0.0):
    return (D * (Sz @ Sz - 1.25 * np.eye(4)) + b * Sz
            + b_perp * Sx + strain * Sx2_minus_Sy2)


def smallest_gap(lower_index, low, high, **terms):
    def gap(b):
        levels = np.linalg.eigvalsh(hamiltonian(b, **terms))
        return levels[lower_index + 1] - levels[lower_index]
    found = minimize_scalar(gap, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-10})
    return found.fun


# Derived formulas for the two crossing fields
B_low = D / MHz_per_mT
B_high = two_D / MHz_per_mT

# Test 1: all degeneracies from the discriminant, c axis laid along x
d, z, lam = sp.symbols("d z lam", real=True, nonzero=True)
b_sym = sp.Symbol("b_sym", real=True)
r3 = sp.sqrt(3) / 2
X = sp.Matrix([[0, r3, 0, 0], [r3, 0, 1, 0], [0, 1, 0, r3], [0, 0, r3, 0]])
H_sym = d * (X * X - sp.Rational(5, 4) * sp.eye(4)) + b_sym * X
char_poly = sp.expand((lam * sp.eye(4) - H_sym).det(method="berkowitz"))
disc = sp.factor(sp.discriminant(char_poly, lam))
degeneracies = set(sp.solve(disc, b_sym))
assert degeneracies == {sp.Integer(0), d, -d, 2 * d, -2 * d}


# Test 2: crossing fields found by diagonalization in SI units
def gap_SI(B_mT, lower_index):
    H_joule = (const.h * D * 1e6 * (Sx @ Sx - 1.25 * np.eye(4))
               + g * muB * B_mT * 1e-3 * Sx)
    levels = np.linalg.eigvalsh(H_joule / (const.h * 1e6))
    return levels[lower_index + 1] - levels[lower_index]


found_fields = []
for index, bounds in ((1, (0.6, 1.9)), (0, (1.5, 3.5))):
    search = minimize_scalar(gap_SI, bounds=bounds, args=(index,),
                             method="bounded", options={"xatol": 1e-10})
    assert search.fun < 1e-4
    found_fields.append(search.x)
assert abs(found_fields[0] - B_low) < 1e-5
assert abs(found_fields[1] - B_high) < 1e-5

# Test 3: atomic-unit form B = 2D/g and 4D/g, with the atomic unit of field
hartree = const.physical_constants["Hartree energy"][0]
B_atomic = const.physical_constants["atomic unit of mag. flux density"][0]
D_hartree = const.h * D * 1e6 / hartree
assert abs(2 * D_hartree / g * B_atomic * 1e3 / B_low - 1) < 1e-7
assert abs(4 * D_hartree / g * B_atomic * 1e3 / B_high - 1) < 1e-7

# Test 4: gaps opened by a transverse field, first and second order
low_window = (0.8 * D, 1.2 * D)
high_window = (1.7 * D, 2.3 * D)
for b_perp in (0.35, 0.7, 1.4):
    gap_low = smallest_gap(1, *low_window, b_perp=b_perp)
    gap_high = smallest_gap(0, *high_window, b_perp=b_perp)
    assert abs(gap_low / (np.sqrt(3) * b_perp**2 / D) - 1) < 0.01
    assert abs(gap_high / (np.sqrt(3) * b_perp) - 1) < 0.01

# Test 5: transverse strain opens only the lower crossing
strain = 0.1
strain_gap_low = smallest_gap(1, *low_window, strain=strain)
strain_gap_high = smallest_gap(0, *high_window, strain=strain)
assert abs(strain_gap_low - 2 * np.sqrt(3) * strain) < 1e-4
assert strain_gap_high < 1e-4

# Test 6: one 29Si nucleus, isotropic coupling (rough size)
A = 9.0
Iz = np.diag([0.5, -0.5])
I_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
coupling = A * (np.kron(Sz, Iz) + (np.kron(S_plus, I_plus.T)
                                   + np.kron(S_plus.T, I_plus)) / 2)
M_total = np.kron(Sz, np.eye(2)) + np.kron(np.eye(4), Iz)


def hyperfine_hamiltonian(b):
    return np.kron(hamiltonian(b), np.eye(2)) + coupling


H_test = hyperfine_hamiltonian(40.0)
assert np.allclose(H_test @ M_total, M_total @ H_test)


def block_levels(b, M):
    chosen = np.where(np.isclose(np.diag(M_total), M))[0]
    return np.linalg.eigvalsh(hyperfine_hamiltonian(b)[np.ix_(chosen, chosen)])


pair = minimize_scalar(lambda b: np.ptp(block_levels(b, -1)),
                       bounds=(40, 90), method="bounded",
                       options={"xatol": 1e-9})
assert abs(pair.fun - np.sqrt(3) * A) < 1e-6
assert abs(pair.x - (two_D - A)) < 1e-3
# Near b = D: -3/2 levels have M = -1 (upper), -2; +1/2 levels M = 0 (upper), 1 (lower)
shifted_low = []
for M_a, i_a in ((-1, 1), (-2, 0)):
    for M_b, i_b in ((0, 1), (1, 0)):
        root = brentq(lambda b: block_levels(b, M_a)[i_a]
                      - block_levels(b, M_b)[i_b], 0.5 * D, 1.5 * D)
        shifted_low.append(root / MHz_per_mT)

# Sizes of the remaining neglected effects
stray_mT = 0.05
stray_b = stray_mT * MHz_per_mT
stray_gap_low = smallest_gap(1, *low_window, b_perp=stray_b)
stray_gap_high = smallest_gap(0, *high_window, b_perp=stray_b)
tilt = np.deg2rad(1.0)
tilt_gap_low = smallest_gap(1, *low_window, b_perp=D * np.tan(tilt))
tilt_gap_high = smallest_gap(0, *high_window, b_perp=two_D * np.tan(tilt))
si29, c13 = 0.047, 0.011
nuclear_free = (1 - si29)**12 * (1 - c13)**4
g_free = abs(const.physical_constants["electron g factor"][0])
temperature = 300.0
thermal_ratio = const.h * two_D * 1e6 / (const.k * temperature)

print(f"Zero-field splitting 2D: {two_D:.1f} MHz")
print(f"2D converted: {const.h * two_D * 1e6 / const.e:.3e} eV")
print(f"D: {D:.1f} MHz")
print(f"g factor: {g:.1f}")
print(f"Zeeman frequency per field, g muB/h: {MHz_per_mT:.4f} MHz/mT")
print(f"Lower crossing (-3/2 with +1/2): {B_low:.4f} mT = {10 * B_low:.2f} G")
print(f"Upper crossing (-3/2 with -1/2): {B_high:.4f} mT = {10 * B_high:.2f} G")
print(f"Lower crossing by diagonalization: {found_fields[0]:.4f} mT")
print(f"Upper crossing by diagonalization: {found_fields[1]:.4f} mT")
print("Energies for m = +3/2, +1/2, -1/2, -3/2 (MHz):")
for label, b in (("zero field", 0.0), ("lower crossing", D),
                 ("upper crossing", two_D)):
    energies = np.diag(hamiltonian(b))
    print(f"  {label}: " + ", ".join(f"{e:.1f}" for e in energies))
print("Neglected effects:")
print(f"Stray transverse field (rough, Earth): {stray_mT:.2f} mT")
print(f"  its Zeeman frequency: {stray_b:.3f} MHz")
print(f"  gap at lower crossing: {stray_gap_low:.3f} MHz")
print(f"  gap at upper crossing: {stray_gap_high:.2f} MHz")
print(f"Misalignment: {np.rad2deg(tilt):.1f} degree")
print(f"  gap at lower crossing: {tilt_gap_low:.4f} MHz")
print(f"  gap at upper crossing: {tilt_gap_high:.2f} MHz")
print(f"Strain coefficient E (chosen): {strain:.2f} MHz")
print(f"  gap at lower crossing: {strain_gap_low:.3f} MHz")
print(f"29Si hyperfine coupling A (rough): {A:.1f} MHz")
print(f"  avoided crossing of closed pair at: {pair.x / MHz_per_mT:.3f} mT")
print(f"  gap of closed pair: {pair.fun:.2f} MHz")
print(f"  lower crossings spread from {min(shifted_low):.2f} "
      f"to {max(shifted_low):.2f} mT")
print(f"Abundances (rough): 29Si {100 * si29:.1f} %, 13C {100 * c13:.1f} %")
print(f"Centres with no such nucleus in 12 Si + 4 C sites: "
      f"{100 * nuclear_free:.0f} %")
print(f"Free-electron g: {g_free:.5f}")
print(f"  shift of lower crossing: {B_low * (g / g_free - 1):.4f} mT")
print(f"  shift of upper crossing: {B_high * (g / g_free - 1):.4f} mT")
print(f"Shift for +1 MHz in 2D, lower: {0.5 / MHz_per_mT:.4f} mT")
print(f"Shift for +1 MHz in 2D, upper: {1 / MHz_per_mT:.4f} mT")
print(f"Ratio 2D/(kT) at {temperature:.0f} K: {thermal_ratio:.2e}")
print("PASS")
```

Output:

```
Zero-field splitting 2D: 70.0 MHz
2D converted: 2.895e-07 eV
D: 35.0 MHz
g factor: 2.0
Zeeman frequency per field, g muB/h: 27.9925 MHz/mT
Lower crossing (-3/2 with +1/2): 1.2503 mT = 12.50 G
Upper crossing (-3/2 with -1/2): 2.5007 mT = 25.01 G
Lower crossing by diagonalization: 1.2503 mT
Upper crossing by diagonalization: 2.5007 mT
Energies for m = +3/2, +1/2, -1/2, -3/2 (MHz):
  zero field: 35.0, -35.0, -35.0, 35.0
  lower crossing: 87.5, -17.5, -52.5, -17.5
  upper crossing: 140.0, 0.0, -70.0, -70.0
Neglected effects:
Stray transverse field (rough, Earth): 0.05 mT
  its Zeeman frequency: 1.400 MHz
  gap at lower crossing: 0.097 MHz
  gap at upper crossing: 2.42 MHz
Misalignment: 1.0 degree
  gap at lower crossing: 0.0185 MHz
  gap at upper crossing: 2.12 MHz
Strain coefficient E (chosen): 0.10 MHz
  gap at lower crossing: 0.346 MHz
29Si hyperfine coupling A (rough): 9.0 MHz
  avoided crossing of closed pair at: 2.179 mT
  gap of closed pair: 15.59 MHz
  lower crossings spread from 1.14 to 1.38 mT
Abundances (rough): 29Si 4.7 %, 13C 1.1 %
Centres with no such nucleus in 12 Si + 4 C sites: 54 %
Free-electron g: 2.00232
  shift of lower crossing: -0.0014 mT
  shift of upper crossing: -0.0029 mT
Shift for +1 MHz in 2D, lower: 0.0179 mT
Shift for +1 MHz in 2D, upper: 0.0357 mT
Ratio 2D/(kT) at 300 K: 1.12e-05
PASS
```
